# Does inverse-area flicker noise prove Hooge mobility fluctuations?

**Q:** I have low-frequency noise data on square GaN transistors with an oxide gate, all at the same carrier density and temperature. The normalised spectrum $S_I/I^2$ goes as $1/f$ and falls as one over the gate area. Hooge's law says

$$\frac{S_I}{I^2}=\frac{\alpha_H}{fN},$$

where $N$ is the number of carriers. My carrier number is proportional to area, and $\alpha_H$ comes out the same for every device. I take that as proof that the mobility fluctuates.

**A:** Let us separate the law from its mechanism. With sheet density $n$ and gate area $A=WL$, you have $N=nA$, so at fixed $n$ the law reads $S_I/I^2=\alpha_H/(fnA)$. Your data agree with it. To count as proof, though, the area dependence would have to be something that a rival mechanism fails to produce. What would you expect if the mobility were steady and the carrier number fluctuated?

**Q:** Electrons hop in and out of oxide traps. A bigger gate has more traps, so I would expect more noise, or at least a different power of the area.

**A:** More traps, yes, but each one matters less. We need the effect of one trap on the terminal current. Take a uniform channel of sheet conductivity $\sigma$ at small, fixed drain voltage $V$. The dissipated power is

$$GV^2=\int\sigma|\nabla\phi|^2\,dA .$$

For fixed contact potentials, the true potential $\phi$ makes this integral stationary. A small local change $\delta\sigma$ therefore alters the power to first order through $\sigma$ alone; the rearrangement of $\phi$ enters at second order. In the uniform channel $|\nabla\phi|=V/L$ and $G=\sigma W/L$, so

$$\delta G=\frac{1}{L^2}\int\delta\sigma\,dA,\qquad
\frac{\delta I}{I}=\frac{\delta G}{G}=\frac1A\int\frac{\delta\sigma}{\sigma}\,dA .$$

The position of the disturbance drops out. This was tested on resistor networks of three sizes, by raising the conductivity of one cell by 0.1% at three places in each. The conductance change agreed with the formula to within 0.074% of its value.

Now let one trap capture an electron. Suppose the channel loses $R$ electrons in response, so that $\int\delta n\,dA=-R$. The trapped charge may also scatter the remaining electrons. I describe that by

$$\frac1\mu=\frac1{\mu_0}+\alpha_s n_t,$$

where $n_t$ is the sheet density of filled traps. Differentiation gives $\delta\mu/\mu=-\alpha_s\mu\,\delta n_t$. Since $\sigma=qn\mu$, the relative changes of $n$ and $\mu$ add, and one trapped electron produces

$$\frac{\delta I}{I}=-\frac gA,\qquad g=\frac Rn+\alpha_s\mu .$$

The plus sign assumes that filling the trap adds a charged scatterer. If filling neutralised one, the second term would change sign. We can start with $\alpha_s=0$, which is pure number fluctuation.

**Q:** So the current step from each trap falls as $1/A$, and its square as $1/A^2$. The number of traps grows as $A$. The product is $1/A$ again?

**A:** Yes, provided the traps act independently and their density does not change with area. Independence is what lets us add their spectra: the covariance of the total occupancy is a sum over pairs of traps, and the terms between different traps vanish.

**Q:** That gives me the area, but my spectrum is also $1/f$. A single trap gives a Lorentzian.

**A:** It does, and a spread of trap depths turns the sum into $1/f$. Let a trap capture at rate $c$ when empty and emit at rate $e$ when full. Its mean occupancy obeys

$$\dot p=c(1-p)-ep,$$

so deviations decay at the rate $c+e=1/\tau$. The occupancy $x$ is 0 or 1, hence $x^2=x$ and its variance is $p-p^2=p(1-p)$. The covariance at delay $t$ is $p(1-p)e^{-|t|/\tau}$. With the one-sided convention, and $\omega=2\pi f$,

$$S_x=4\int_0^\infty p(1-p)e^{-t/\tau}\cos\omega t\,dt
=\frac{4p(1-p)\tau}{1+\omega^2\tau^2}.$$

Let there be $N_t$ traps per unit volume and energy, uniform in both. In equilibrium $p$ is the Fermi function, for which $dp/dE=-p(1-p)/k_BT$. Therefore

$$\int p(1-p)\,dE=k_BT\int_0^1dp=k_BT .$$

Only traps within a few $k_BT$ of the Fermi level switch appreciably.

For elastic tunnelling to a trap at depth $z$, write $c=p/\tau$ and $e=(1-p)/\tau$. Their sum is $1/\tau$, with $\tau=\tau_0e^{z/\lambda}$ and $\tau_0$ taken independent of energy. Then $dz=\lambda\,d\tau/\tau$, and

$$\int\frac{\tau}{1+\omega^2\tau^2}\,dz
=\lambda\int\frac{d\tau}{1+\omega^2\tau^2}
=\frac\lambda\omega\Big[\arctan\omega\tau\Big]
\simeq\frac{\pi\lambda}{2\omega}=\frac{\lambda}{4f}.$$

The last steps need $\omega\tau\ll1$ for the shallowest traps and $\omega\tau\gg1$ for the deepest. Multiplying by the factor 4, the energy integral, the density $N_t$ and the area gives the spectrum of the number of trapped electrons:

$$S_{N_t}=4\,AN_t\,k_BT\,\frac{\lambda}{4f}=\frac{AN_tk_BT\lambda}{f}.$$

With the squared effect of one electron, the mean over devices is

$$\boxed{\frac{S_I}{I^2}=\frac{g^2}{A^2}\,\frac{AN_tk_BT\lambda}{f}
=\frac{g^2k_BT\lambda N_t}{fA}}$$

Here $k_BT$ must be in eV if $N_t$ is per eV.

**Q:** I see $1/f$ and $1/A$, but no $1/N$. Mine is proportional to $1/N$, and $\alpha_H$ is constant.

**A:** You varied $N$ by varying $A$ at fixed $n$. On that path $1/A=n/N$, so the trap formula is proportional to $1/N$ as well. If you extract a Hooge parameter from trap noise, you find

$$\alpha_{\rm app}=fN\frac{S_I}{I^2}=fnA\,\frac{g^2k_BT\lambda N_t}{fA}=n\,g^2k_BT\lambda N_t .$$

The area has cancelled. A constant $\alpha_H$ across your devices restates the area scaling; it is not a second piece of evidence.

**Q:** Put in numbers for a device like mine. I want to know whether traps give a sensible magnitude.

**A:** We first need $R$. At fixed gate voltage, the change in channel Fermi energy, measured from the subband edge, and the change in oxide voltage must cancel. Put the trapped charge at the interface and define $C_q=q^2\,dn/dE_F$. Then

$$\frac{q\,\delta n}{C_q}+\frac{q(\delta n+\delta n_t)}{C_{ox}}=0
\quad\Rightarrow\quad
R=-\frac{\delta n}{\delta n_t}=\frac{C_q}{C_{ox}+C_q}.$$

GaN enters through its electron mass, taken as $0.20\,m_0$, which sets the two-dimensional density of states $D=m/(\pi\hbar^2)$. For one subband, $n=Dk_BT\ln(1+e^{E_F/k_BT})$. Differentiating and eliminating $E_F$ gives

$$C_q=q^2D\left(1-e^{-n/Dk_BT}\right).$$

At 300 K and $n=5\times10^{12}\ \mathrm{cm^{-2}}$ this is $12.06\ \mathrm{\mu F/cm^2}$. A 20 nm SiO$_2$ gate oxide has $C_{ox}=0.1727\ \mathrm{\mu F/cm^2}$, so $R=12.06/(12.06+0.1727)=0.986$. Nearly every trapped electron costs one channel electron, provided no fast interface states share the response. Such states add $q^2D_{it}$ to the denominator; for a channel of finite thickness, where $R$ is about 0.96, a $D_{it}$ of $10^{12}\ \mathrm{cm^{-2}\,eV^{-1}}$ lowers it to about 0.92 and $10^{13}$ to about 0.7.

The tunnelling length is $\lambda=\hbar/(2\sqrt{2m_{ox}\Phi})$, because the tunnelling probability falls as the square of the wave function. An oxide mass of $0.40\,m_0$ and a barrier $\Phi=3.0$ eV give 0.0891 nm. With $N_t=2\times10^{18}\ \mathrm{cm^{-3}\,eV^{-1}}$,

$$k_BT\lambda N_t=0.02585\times(0.0891\times10^{-7})\times(2\times10^{18})
=4.61\times10^{8}\ \mathrm{cm^{-2}} .$$

For $\alpha_s=0$, $g=0.986/(5\times10^{12})=1.97\times10^{-13}\ \mathrm{cm^2}$. At 10 Hz and $A=1\ \mathrm{\mu m^2}=10^{-8}\ \mathrm{cm^2}$,

$$\frac{S_I}{I^2}=\frac{(1.97\times10^{-13})^2\times4.61\times10^8}{10\times10^{-8}}
\approx1.79\times10^{-10}\ \mathrm{Hz^{-1}} .$$

This device holds $5\times10^4$ electrons, so $\alpha_{\rm app}=10\times(5\times10^4)\times(1.79\times10^{-10})=9.0\times10^{-5}$. No Hooge mechanism was put in.

I also placed traps at random in depth and energy and summed their Lorentzians. For 1, 4 and 16 $\mathrm{\mu m^2}$ the means were $1.796\times10^{-10}$, $4.466\times10^{-11}$ and $1.119\times10^{-11}\ \mathrm{Hz^{-1}}$, within 0.3% of the formula. Their fitted area exponent was $-1.001$. A Hooge law matched at the smallest device reproduces all three.

**Q:** Then the area plot cannot choose between them. Does it tell me anything?

**A:** It tells you how the sources are arranged. Divide the gate into $K$ equal patches whose relative conductivity fluctuations are independent and have the same spectrum $s$. The current fluctuation is their average, so its spectrum is $Ks/K^2=s/K$, and $K\propto A$. Nothing here says whether $n$ or $\mu$ fluctuates within a patch.

Other arrangements do give other laws. If the whole channel fluctuated in common, every patch would carry the same signal and the normalised noise would not depend on area. If independent traps sat along the device edge, their number in square devices would grow as $A^{1/2}$; with the same effect $g/A$ per trap, the noise would go as $A^{1/2}/A^2=A^{-3/2}$. Your exponent speaks against either of these as the dominant source over the range you measured.

**Q:** Suppose I keep one device and change $n$ with the gate. Hooge gives $1/n$, and traps give $1/n^2$. That would settle it.

**A:** It is a better experiment, because there the simplest versions of the two models differ. Take the $4\ \mathrm{\mu m^2}$ device and hold $N_t$, $T$ and $\alpha_H$ fixed. Match the two models at $5\times10^{12}\ \mathrm{cm^{-2}}$, then compare them at other densities. At $n=2.5\times10^{12}\ \mathrm{cm^{-2}}$ the trap noise is 1.98 times the Hooge noise at that same density; at $10^{13}\ \mathrm{cm^{-2}}$ it is 0.50 times the Hooge noise there. But now restore $\alpha_s$. With $R$, $\mu$, $\alpha_s$ and $N_t$ held constant, the local exponent is

$$\frac{d\ln S}{d\ln n}=2\,\frac{d\ln g}{d\ln n}
=\frac{-2R/n}{R/n+\alpha_s\mu}
=-\frac{2}{1+\alpha_s\mu n/R}.$$

For $\alpha_s\to0$ this is $-2$. It reaches $-1$ when the two terms in $g$ are equal, at $n=R/(\alpha_s\mu)$.

Take $\mu=100\ \mathrm{cm^2/Vs}$ and $\alpha_s=10^{-15}$ V s. At $5\times10^{12}\ \mathrm{cm^{-2}}$ the ratio $\alpha_s\mu n/R$ is $0.5/0.986=0.507$, and the exponent is $-2/1.507=-1.33$. Near $9.9\times10^{12}\ \mathrm{cm^{-2}}$ it is $-1$. Solving the charge balance with the variation of $R$ included gives $-1.32$ and $-1.00$ at these two densities.

**Q:** So traps can imitate Hooge's density dependence too?

**A:** Locally, yes. Over a wide enough range the trap exponent keeps drifting, if the parameters stay constant, while a constant $\alpha_H$ gives a steady $-1$. Even that needs care, since $\alpha_H$ may depend on density, and the gate voltage may bring traps of a different $N_t$ to the Fermi level. Once the effect of access resistance has been removed, an exponent near $-2$ over a range rules out a constant $\alpha_H$ as the source; an exponent near $-1$ at one bias does not rule out traps.

Notice also that with $\alpha_s>0$ the mobility really does fluctuate, because trapped charge scatters electrons. That is different from mobility noise arising independently of the traps.

**Q:** My devices scatter from one to the next. Can a trap model keep a clean $1/A$ when only a few traps are active?

**A:** For the mean, yes. Define $M=AN_tk_BT\lambda$, the mean number of traps in an energy width $k_BT$ and a depth $\lambda$. If traps are placed independently, the count in each small cell of energy and depth is Poisson distributed, with variance equal to its mean. The mean of the summed spectrum is then the integral of $S_x$ over the trap density, and its variance is the integral of $S_x^2$. The mean is $M/f$, as before. For the variance we need

$$\int[p(1-p)]^2dE=k_BT\int_0^1p(1-p)\,dp=\frac{k_BT}{6},$$

$$\int\frac{\tau^2\,dz}{(1+\omega^2\tau^2)^2}
=\lambda\int_0^\infty\frac{\tau\,d\tau}{(1+\omega^2\tau^2)^2}
=\frac{\lambda}{2\omega^2}.$$

The variance is $16M/(12\omega^2)=M/(3\pi^2f^2)$. Dividing by the squared mean and taking the root gives

$$\frac{\text{standard deviation}}{\text{mean}}=\frac{1}{\sqrt{3\pi^2M}} .$$

At 300 K, $M=4.61$ for $1\ \mathrm{\mu m^2}$, and the scatter at one frequency is 8.6% of the mean. The sampled devices gave 8.2%.

**Q:** And in a cryostat?

**A:** Extrapolate the same model to 4 K, keeping $n$, $N_t$ and the tunnelling law unchanged. Now $M$ is 0.061 and the predicted scatter is 74% of the mean; the sample gave 75%. The mean still followed area with exponent $-0.998$ between 1 and $16\ \mathrm{\mu m^2}$. The median did not: it was about 0.84 to 0.85 of the mean in the small devices, depending on the sample, and 0.99 in the large ones, so its exponent was about $-0.94$. Comparing "typical" devices can therefore bend the area law without any change of mechanism.

This is not a prediction for your cooled transistor. The factor $k_BT$ assumes a flat trap density. Localisation is also a real concern: a mobility of $100\ \mathrm{cm^2/Vs}$ at this density means that the Fermi wave number times the mean free path is only about 2. As the channel approaches localisation, the current becomes nonuniform, and the power integral then weights a trap by the local $|\nabla\phi|^2$. Our uniform $g/A$ no longer holds.

**Q:** How far is the room-temperature model from a real GaN device?

**A:** Its parameters are rough typical values for a GaN channel under a deposited oxide, and $N_t$ can differ greatly between processes, carrying the noise with it in proportion. With $\tau_0=10^{-10}$ s, the traps with $\omega\tau=1$ at 10 Hz lie at $z=\lambda\ln(1/\omega\tau_0)\approx1.7$ nm, where the gate screens part of their charge; this multiplies the noise by 0.84. The oxide field and the electron's energy above the band edge lower the tunnelling barrier, which lengthens $\lambda$ and raises the noise by roughly 13% to 22%, depending on the depletion charge and on whether the electron's energy is taken at the subband edge or at the Fermi level. Because both the field and this energy grow with $n$, so does $\lambda$, and the density exponent for pure number fluctuation moves from $-2$ to about $-1.85$. Treating the channel as a fixed sheet at its mean depth of about 3 nm gives a further factor of roughly 0.9, or about 0.94 if the charge profile is allowed to respond. A second subband would hold roughly 2% to 10% of $n$ as the depletion charge in the GaN falls from $2\times10^{12}$ to $10^{11}\ \mathrm{cm^{-2}}$, and at the lower value higher subbands hold about 6% more. Correlated scattering with the above $\alpha_s$ raises the noise by a factor of 2.3. The first-order formula for $\delta I$ is also approximate: in a Thomas–Fermi screening estimate for a channel of finite thickness, an electron trapped at the active depth lowers the conductivity nearest to it by roughly 20% to 25%, which in a local-conductivity picture adds about 7% to 9% to the noise. The dip is narrower than the Fermi wavelength of about 11 nm, so this is only a guide to the size. At fixed $n$ these corrections alter the magnitude but leave the area exponent alone.

Contacts do alter the exponent. A noiseless access resistance $R_a$ in series with the channel resistance $R_{ch}$ multiplies the normalised noise by $(1+R_a/R_{ch})^{-2}$. Your square channels all have $R_{ch}\approx12.5\ \mathrm{k\Omega}$, while two contacts of 1 $\Omega$ mm add 2 k$\Omega$ at 1 $\mathrm{\mu m}$ width and 0.5 k$\Omega$ at 4 $\mathrm{\mu m}$. The factors are 0.74 and 0.92, and the fitted exponent moves from $-1$ to $-0.92$. That correction should be made before any exponent is interpreted.

At 0.05 V drain bias the voltage along the channel is about 1% of the gate voltage that supports the charge, so the uniform-channel assumption is reasonable. Thermal noise is $8.3\times10^{-14}\ \mathrm{Hz^{-1}}$, below 1% of the flicker noise even in the largest device at 10 Hz. The oxide field from the mobile charge alone is 2.3 MV/cm, and the Fowler–Nordheim tunnelling factor is about $e^{-97}$ for the full 3.0 eV barrier, or $e^{-80}$ to $e^{-87}$ once the electron's energy is subtracted; a depletion charge of $2\times10^{12}\ \mathrm{cm^{-2}}$ raises the field and brings it to about $e^{-58}$. In every case tunnelling leakage through an ideal barrier is negligible.

**Q:** Then I should write that my noise is consistent with Hooge's law in its area dependence, and equally consistent with independent oxide traps at fixed carrier and trap densities.

**A:** Yes. And report the density dependence at fixed area, with the access resistance removed, before assigning a mechanism. The numerical output lists the parameters of the main example.

## Computed results

```
Temperature 300 K, frequency 10 Hz
Sheet density n 5.00e+12 cm^-2, mobility 100 cm2/Vs
Trap density Nt 2.0e+18 cm^-3 eV^-1, tau0 1e-10 s
Oxide 20 nm, rel. permittivity 3.9
Masses GaN 0.20, oxide 0.40 m0; barrier 3.0 eV
kT 0.02585 eV, tunnelling length lam 0.0891 nm
2D density of states 8.355e+13 eV^-1 cm^-2
Oxide capacitance 0.1727 uF/cm2
Quantum capacitance 12.06 uF/cm2, R 0.9859
Network test, largest relative error 7.4e-04
Two-trap spectrum: direct 0.386641, formula 0.386641 1/Hz
Depth-energy integral, largest rel. error 4.0e-07
Area 1 um2: carriers N 5.00e+04, M 4.61
  S_I/I^2 sampled 1.796e-10, trap formula 1.791e-10 1/Hz
  S_I/I^2 matched Hooge 1.791e-10 1/Hz
  rel. scatter sampled 0.0821, formula 0.0856
Area 4 um2: carriers N 2.00e+05, M 18.43
  S_I/I^2 sampled 4.466e-11, trap formula 4.477e-11 1/Hz
  S_I/I^2 matched Hooge 4.477e-11 1/Hz
  rel. scatter sampled 0.0432, formula 0.0428
Area 16 um2: carriers N 8.00e+05, M 73.70
  S_I/I^2 sampled 1.119e-11, trap formula 1.119e-11 1/Hz
  S_I/I^2 matched Hooge 1.119e-11 1/Hz
  rel. scatter sampled 0.0216, formula 0.0214
Area exponent of sampled trap noise -1.0013
Apparent Hooge parameter 8.955e-05
n 2.50e+12 cm^-2, 4 um2: trap 1.775e-10, Hooge 8.955e-11 1/Hz
  ratio trap/Hooge 1.982
n 1.00e+13 cm^-2, 4 um2: trap 1.122e-11, Hooge 2.239e-11 1/Hz
  ratio trap/Hooge 0.501
Density exponent, number fluctuations only -1.993
Scattering coefficient alpha_s 1.0e-15 V s
Density exponent with scattering -1.322, formula -1.327
At n 9.871e+12 cm^-2 the exponent is -0.999
4 K, 1 um2: M 0.0614, mean S_I/I^2 2.382e-12 1/Hz
  scatter 0.746, formula 0.742, median/mean 0.841
4 K, 16 um2: M 0.9827, mean S_I/I^2 1.497e-13 1/Hz
  scatter 0.185, formula 0.185, median/mean 0.992
4 K area exponent: mean -0.998, median -0.939
Active trap depth 1.68 nm, noise factor 0.839
Channel centroid 3.02 nm, noise factor 0.893
Degeneracy n/(dos kT) 2.31, second subband/n 0.027
Correlated scattering, noise factor 2.27
Sheet resistance 12483 ohm, each contact 1.0 ohm mm
Access noise factor at 1, 16 um2: 0.743, 0.924
Area exponent with access resistance -0.921
Drain bias 0.05 V, over charge voltage 0.0108
Thermal noise S_I/I^2 8.27e-14 1/Hz
Oxide field 2.32 MV/cm, Fowler-Nordheim exponent 97
```
